\section*{The capacitance cost of a van der Waals gap under a gate}

\section{The decision and the quick estimate}

Anyone who computes the gate capacitance of a transistor with a monolayer MoS$_2$ channel must decide whether the gate dielectric starts at the face of the channel or a fraction of a nanometre above it. The two surfaces are held together by van der Waals forces, not by bonds, and a thin region with little polarizable matter may remain between them. For 4 nm of HfO$_2$, a vacuum gap of 0.3 nm changes the computed capacitance of the layers above the channel from 4.4 to 1.8 $\mu$F/cm$^2$. The electron density expected at a given gate voltage changes with it.

The size of the effect follows from one ratio. In Gaussian units a parallel-plate capacitor of thickness $d$ and permittivity $\epsilon$ has the capacitance per area $\epsilon/(4\pi d)$. A vacuum layer of thickness $d$ therefore has the same capacitance as an SiO$_2$ layer that is thicker by the factor $\epsilon_{\rm ox}=3.9$, the relative permittivity of SiO$_2$:
\begin{equation}
3.9\times 0.3\ \text{nm}=1.17\ \text{nm}\approx 1.2\ \text{nm}.
\end{equation}
The HfO$_2$ layer, with a permittivity of about 20, counts as $3.9\times4.0/20=0.78$ nm of SiO$_2$. The gap is thirteen times thinner than the HfO$_2$ and costs more.

This estimate presumes that thicknesses may be added in this way, that the channel itself does not matter, and that the gap is a sharp slab of vacuum. The first presumption can be proved for flat layers. The other two need numbers.

\section{Controlled derivation}

\subsection{Layers in series}

Let $z$ point from the channel to the gate. The channel holds $n$ electrons per area, with charge $-en$ and $e>0$. The layers above it are flat and uniform, with thicknesses $d_i$ and permittivities $\epsilon_i$, and contain no free charge. There is no electric field below the channel. All capacitances are per area.

Gauss's law for the displacement is $dD/dz=4\pi\rho$. Integrating from below the channel, where $D=0$, to a point above it gives
\begin{equation}
D=-4\pi en .
\end{equation}
With no free charge above the channel, $D$ keeps this value up to the gate. The field in layer $i$ is
\begin{equation}
E_i=\frac{D}{\epsilon_i}=-\frac{4\pi en}{\epsilon_i}.
\end{equation}
It points towards the channel, as it must when the gate is positive. The gate potential minus the channel potential is
\begin{equation}
V=-\int E\,dz=4\pi en\,S,\qquad S=\sum_i\frac{d_i}{\epsilon_i}.
\label{drop}
\end{equation}
The capacitance is the charge added per added voltage, $C=d(en)/dV$, so that
\begin{equation}
\frac1C=4\pi S .
\label{series}
\end{equation}
Each layer contributes its own term to $1/C$. This is the series law.

The equivalent oxide thickness, EOT, is the thickness of SiO$_2$ that alone would have the capacitance $C$. Setting $C=\epsilon_{\rm ox}/(4\pi\,\text{EOT})$ and using (\ref{series}) gives
\begin{equation}
\text{EOT}=\frac{\epsilon_{\rm ox}}{4\pi C}=\epsilon_{\rm ox}S .
\end{equation}
Inserting a gap of thickness $d$ and permittivity $\epsilon_g$ adds $d/\epsilon_g$ to $S$. The penalty is therefore
\begin{equation}
\Delta=\epsilon_{\rm ox}\frac{d}{\epsilon_g},
\label{penalty}
\end{equation}
whatever the other layers are, as long as all layers have sharp faces. For $d=0.3$ nm and $\epsilon_g=1$ it is 1.17 nm.

The result does not require the electrons to lie in a sheet. If they are spread over the thickness of the channel, $D$ varies inside the channel, but above it $D$ again equals $-4\pi en$. At the same $n$ and the same charge profile, the gap adds the voltage $4\pi en\,d/\epsilon_g$.

\subsection{Two limits}

Let $\text{EOT}_0$ be the value without the gap. Then
\begin{equation}
\frac{C_{\rm with}}{C_{\rm without}}=\frac{\text{EOT}_0}{\text{EOT}_0+\Delta}.
\label{ratio}
\end{equation}
Under a thick oxide the gap hardly matters. For 90 nm of SiO$_2$ the ratio is $90/91.17=0.987$, a loss of 1.3\%.

The opposite limit is a dielectric of permittivity $\kappa\to\infty$. Its own contribution to $S$ vanishes, but that of the gap stays, and
\begin{equation}
C<\frac{\epsilon_g}{4\pi d}.
\end{equation}
For the vacuum gap this ceiling is 3.0 $\mu$F/cm$^2$. As long as the gap stays a sharp slab with the same $d/\epsilon_g$, a better dielectric above it can approach this ceiling but cannot pass it. The thickness of dielectric that costs as much as the gap follows from $t/\kappa=d/\epsilon_g$, that is $t=\kappa d/\epsilon_g$. For $\kappa=20$ this is 6.0 nm, more than the whole HfO$_2$ layer of the example.

\subsection{The channel as a further layer}

Electrons added to the channel must also find empty states, which costs energy. Let $\mu$ be the Fermi level measured from the band edge. Up to a constant set by the materials, the gate voltage obeys
\begin{equation}
eV_G=\mu(n)+4\pi e^2nS .
\label{gate}
\end{equation}
The constant is held fixed when stacks with and without the gap are compared.

For a parabolic band of mass $m$, the states with energy below $E$ fill a disc of radius $k$ with $E=\hbar^2k^2/2m$. With degeneracy $g$, their number per area is
\begin{equation}
\frac{g\,\pi k^2}{(2\pi)^2}=\frac{g\,k^2}{4\pi}=\frac{g\,mE}{2\pi\hbar^2},
\end{equation}
so the density of states $D_s=gm/(2\pi\hbar^2)$ does not depend on energy. The electron density is
\begin{align}
n&=D_s\int_0^\infty\frac{dE}{1+e^{(E-\mu)/k_BT}}\nonumber\\
&=D_s\Big[-k_BT\ln\big(1+e^{(\mu-E)/k_BT}\big)\Big]_0^\infty\nonumber\\
&=D_sk_BT\ln\big(1+e^{\mu/k_BT}\big).
\label{density}
\end{align}
The upper limit gives zero because $\ln 1=0$. Differentiating, and then using $1+e^{\mu/k_BT}=e^{n/D_sk_BT}$ from (\ref{density}), gives
\begin{align}
\frac{dn}{d\mu}&=D_s\frac{e^{\mu/k_BT}}{1+e^{\mu/k_BT}}
=D_s\left(1-\frac{1}{1+e^{\mu/k_BT}}\right)\nonumber\\
&=D_s\left(1-e^{-n/D_sk_BT}\right).
\end{align}
Now differentiate (\ref{gate}) with respect to $n$ and divide by $e^2$. Since $1/C=dV_G/d(en)=e^{-2}\,d(eV_G)/dn$,
\begin{equation}
\frac1C=4\pi S+\frac{1}{e^2D_s\left(1-e^{-n/D_sk_BT}\right)} .
\label{full}
\end{equation}
The last term is the inverse quantum capacitance. For non-interacting electrons, as assumed here, it depends on $n$ but not on the gap, so at equal $n$ the gap still adds $4\pi d/\epsilon_g$ to $1/C$. At equal gate voltage the two stacks hold different densities, and (\ref{gate}) has to be solved for each.

At low density the bracket in (\ref{full}) becomes $n/(D_sk_BT)$, and the last term becomes $k_BT/(e^2n)$. It equals the term of a vacuum gap when $n=k_BT/(4\pi e^2d)$. At 300 K, with $k_BT=0.0259$ eV and $e^2=1.44$ eV\,nm, this is about $5\times10^{11}$ cm$^{-2}$. Well below that density the filling of the band, and not the gap, is the larger cost.

\section{Worked example: MoS$_2$ under HfO$_2$}

The parameters are rough typical values. The HfO$_2$ layer is 4.0 nm thick with $\kappa=20$. The channel is 0.6 nm thick with permittivity 6, mass $0.5$ in units of the free-electron mass, and $g=4$ (two spins, two valleys). The temperature is 300 K and the density is $n=10^{13}$ cm$^{-2}=0.1$ nm$^{-2}$.

\paragraph{Fields and voltages.} The energy drop per length in vacuum is
\begin{equation}
4\pi e^2n=4\pi\times1.44\times0.1=1.81\ \text{eV/nm},
\end{equation}
which is a field of 18 MV/cm. Across the gap this gives $1.81\times0.3=0.54$ V. In the HfO$_2$ the field is twenty times smaller, 0.90 MV/cm, and the voltage is $1.81\times4.0/20=0.36$ V. The HfO$_2$ field is well under a rough breakdown value of 4 MV/cm. More voltage falls across the gap than across the dielectric.

\paragraph{Capacitance of the layers above the channel.} The EOT rises from 0.78 nm to $0.78+1.17=1.95$ nm. By (\ref{ratio}) the capacitance falls to $0.78/1.95=0.40$ of its value without the gap, from 4.4 to 1.8 $\mu$F/cm$^2$.

\paragraph{The channel's share.} If the electrons sit at the mid-plane of the channel, half its thickness lies in series and adds $3.9\times0.3/6=0.195$ nm. The density of states is $4.18\times10^{14}$ eV$^{-1}$cm$^{-2}$, or 4.18 eV$^{-1}$nm$^{-2}$, and $n/(D_sk_BT)=0.926$. The last term of (\ref{full}), multiplied by $\epsilon_{\rm ox}/4\pi$, adds
\begin{equation}
\frac{3.9}{4\pi\times1.44\times4.18\times(1-e^{-0.926})}=0.085\ \text{nm}.
\end{equation}
The contributions are, in nm of SiO$_2$:
\begin{center}
\begin{tabular}{lr}
HfO$_2$ & 0.780\\
half the channel & 0.195\\
filling of states & 0.085\\
gap & 1.170\\
total & 2.230
\end{tabular}
\end{center}
The filling term leaves out the interaction between the electrons. A first-order exchange estimate at this density gives a negative contribution of about 0.06 to 0.13 nm, larger in size with the gap, so the entry 0.085 nm is uncertain by about its own size. Without the gap the total is 1.060 nm. At equal density the capacitance with the gap is $1.060/2.230=0.475$ of that without it.

\paragraph{Equal gate voltage.} With the gap, $S=2.145/3.9=0.55$ nm and $\mu=0.011$ eV, so (\ref{gate}) gives $0.011+1.81\times0.55=1.006$ eV. Without the gap, $S=0.25$ nm. At the same 1.006 V the solution is $n=2.12\times10^{13}$ cm$^{-2}$. To confirm it, $n/(D_sk_BT)$ is now 1.96, and inverting (\ref{density}) gives
\begin{equation}
\mu=0.0259\,\ln(e^{1.96}-1)=0.047\ \text{eV}.
\end{equation}
The electrostatic part is $1.81\times2.12\times0.25=0.959$ eV, and the sum is 1.006 eV. The gap leaves 0.47 of the density that the same voltage would otherwise hold.

A numerical solution of Poisson's equation for this stack, with the charge at the channel's mid-plane, was used to find the SiO$_2$ layer that could replace the gap without changing the voltage. The result is 1.170 nm, in agreement with (\ref{penalty}). The numerical output below lists the values used here.

\section{How vacuum-like is the gap?}

\subsection{Thickness and permittivity}

Equation (\ref{penalty}) is linear in $d$, and each 0.1 nm of vacuum costs 0.39 nm of EOT. A gap of 0.2 nm costs 0.78 nm and one of 0.4 nm costs 1.56 nm. If the 0.3 nm gap has permittivity 1.5 the penalty is again 0.78 nm, and for permittivity 2 it is 0.59 nm. The second digit of 1.2 nm is thus worth no more than the knowledge of $d/\epsilon_g$.

\subsection{Rounded edges}

The electron clouds of the two materials do not end at a plane. A simple way to size this is to let the permittivity vary smoothly. The displacement above the charge is still constant, so (\ref{drop}) holds with
\begin{equation}
S=\int\frac{dz}{\epsilon(z)} .
\end{equation}
Put the gap between $z=0$ and $z=d$, and smear the sharp profile with a Gaussian of standard deviation $\sigma$. With $P$ the cumulative normal distribution and $\epsilon_c$ the permittivity of the channel,
\begin{equation}
\epsilon(z)=1+(\epsilon_c-1)P\!\left(-\frac z\sigma\right)+(\kappa-1)P\!\left(\frac{z-d}{\sigma}\right).
\end{equation}
A local permittivity on this scale is a modelling device, not a measured property.

Smearing $\epsilon$ in this way lowers the penalty. For positive $x$ and $a$,
\begin{equation}
\frac1x-\frac2a+\frac{x}{a^2}=\frac{(x-a)^2}{a^2x}\ge0 .
\end{equation}
Take $x$ to be the sharp permittivity, average over the Gaussian, and choose $a=\langle x\rangle$. This gives $\langle1/x\rangle\ge1/\langle x\rangle$. The right side is the inverse of the smeared permittivity. The left side is the smeared inverse permittivity, whose integral equals that of the sharp profile as long as the ends of the integration lie many $\sigma$ from the edges. Hence $S$ cannot rise.

With the integral running from the channel's mid-plane to the gate, and compared with the sharp stack without a gap, the penalty is 0.94 nm for $\sigma=0.025$ nm and 0.72 nm for $\sigma=0.05$ nm. A rounding of half an \aa ngstr\"om removes more than a third of the estimate in this model. The reduction comes from the choice of smearing $\epsilon$. At fixed $D$ the polarization is proportional to $1-1/\epsilon$, and if that quantity is smeared instead, the integral of $1/\epsilon$ and with it the penalty of 1.17 nm stay unchanged. The model thus shows how sensitive the penalty is to the edge profile, not by how much a real interface lowers it. With $\epsilon$ smeared, the penalty also depends on $\kappa$, and the ceiling found for a sharp gap no longer holds.

\subsection{The real interface}

The length $d$ in (\ref{penalty}) is the distance between the faces where polarizable matter ends. It is not a distance between nuclei. In bulk MoS$_2$ the sulfur planes that face each other across the van der Waals gap are roughly 0.3 nm apart, and the two sulfur planes within one layer are also roughly 0.3 nm apart. The 0.6 nm channel of the example therefore reaches about 0.15 nm beyond its sulfur nuclei. If the nearest nuclei of the HfO$_2$ lie 0.3 nm above the sulfur, about 0.15 nm is left for the gap, even with the edge of the HfO$_2$ placed at its nuclei. The penalty is then $3.9\times0.15\approx0.6$ nm. A vacuum gap of 0.3 nm on top of a 0.6 nm channel thus describes a looser contact than this, and 1.2 nm is on the high side for a close one.

Of the other values, $\kappa=20$ is reasonable for HfO$_2$, though thin films may have less, and $10^{13}$ cm$^{-2}$ is a density for a transistor that is switched on. Real interfaces may also contain a seed layer, put there to help the dielectric grow. A seed layer of thickness $t$ and permittivity $\epsilon_s$ adds $\epsilon_{\rm ox}t/\epsilon_s$; for 1 nm with $\epsilon_s=4$ this is about 1 nm, nearly as much as the 0.3 nm vacuum gap adds. Fixed charge in the layers adds a voltage that does not depend on $n$ and leaves $C$ at a given $n$ unchanged. Traps that fill and empty with the gate voltage do change it, and they are left out here.

\subsection{Leakage}

The electrostatics assumes that the electrons stay in the channel. In the WKB approximation the transmission through a barrier is $e^{-A}$, with $A=(2/\hbar)\int\sqrt{2m_tW}\,dx$, where $W$ is the barrier height above the electron's energy and $m_t$ the tunnelling mass. If $W$ falls linearly from $W_1$ to $W_2$ over a length $L$, then $dx=-L\,dW/(W_1-W_2)$ and
\begin{align}
A&=\frac{2\sqrt{2m_t}}{\hbar}\,\frac{L}{W_1-W_2}\int_{W_2}^{W_1}\!W^{1/2}dW\nonumber\\
&=\frac{4L\sqrt{2m_t}}{3\hbar}\,\frac{W_1^{3/2}-W_2^{3/2}}{W_1-W_2}.
\end{align}

Take rough barriers of 4.0 eV for vacuum and 2.0 eV for HfO$_2$, with the free-electron mass in the gap and 0.2 of it in HfO$_2$. The small energies inside the channel are neglected. The gap contributes $A=5.9$, a factor of about 0.003 in this approximation, which is rough for so thin a barrier. Its voltage also pulls the HfO$_2$ barrier down, from 2.0 to 1.46 eV at the near side, and the exponent of the HfO$_2$ drops from 24.7 to 20.7. The total is 26.6 with the gap and 24.7 without it, at equal density. With an assumed attempt rate of $10^{15}$ s$^{-1}$ the currents are of order $4\times10^{-3}$ and $3\times10^{-2}$ A/cm$^2$. The difference of 1.9 between the exponents is too small, beside the uncertainty of the barriers, to show which stack leaks less: it vanishes if the barrier in the gap is about 2 eV instead of 4 eV, and image forces, left out here, can lower the barrier in so thin a gap by an amount of that order.

The channel charge is 1.6 $\mu$C/cm$^2$, so the larger current would drain it in about $5\times10^{-5}$ s. The static treatment holds if the contacts refill the channel much faster than that.

\section{Estimate and derivation compared}

The one-line estimate and the derivation agree on the penalty of a sharp vacuum gap, 1.17 nm. They differ on what it does to the device. The quick comparison with HfO$_2$ alone leaves 0.40 of the capacitance. Including the channel raises this to 0.475 at equal density, because the channel is in series in both stacks and dilutes the effect of the gap. A further correction concerns the gap itself: taken one at a time, the smeared permittivity and the count from nuclear positions put the penalty between about 0.6 and 0.9 nm. Taken together, a 0.15 nm gap with the same smearing gives only about 0.2 to 0.4 nm, while smearing $1/\epsilon$ would leave it at 0.6 nm.

For the decision at the start, (\ref{ratio}) gives a criterion. Leaving out the gap overestimates $C$ by the fraction $\Delta/\text{EOT}_0$, relative to the capacitance with the gap. With $\Delta=1.17$ nm this is below 10\% if the rest of the stack exceeds 11.7 nm of EOT. For a rest of about 1 nm, as here, the gap has to be in the model, and its $d/\epsilon_g$ deserves more care than the permittivity of the HfO$_2$. Changing $\kappa$ from 20 to 16 adds 0.195 nm of EOT, half of what 0.1 nm of vacuum adds.

\section*{Computed values}
\begin{verbatim}
e^2 = 1.4400 eV nm; kT at 300 K = 0.0259 eV
SiO2 permittivity: 3.9
Gap: 0.3 nm, permittivity 1.0
HfO2 (rough): 4.0 nm, permittivity 20.0
MoS2 (rough): 0.6 nm, permittivity 6.0
MoS2 mass (rough): 0.5 m; degeneracy 4
Electron density: 1.00e+13 cm^-2
Gap penalty, formula: 1.170 nm EOT
SiO2 replacing gap, Poisson: 1.170 nm
EOT of HfO2 alone: 0.780 nm
EOT of HfO2 + gap: 1.950 nm
C of HfO2 alone: 4.43 uF/cm2
C of HfO2 + gap: 1.77 uF/cm2
C ratio with/without gap: 0.400
C of gap alone (upper limit): 2.95 uF/cm2
HfO2 thickness costing the same: 6.0 nm
Field in gap: 18.1 MV/cm
Field in HfO2: 0.90 MV/cm
HfO2 breakdown field (rough): 4 MV/cm
Voltage across gap: 0.543 V
Voltage across HfO2: 0.362 V
EOT of half the channel: 0.195 nm
Density of states: 4.18e+14 eV^-1 cm^-2
n/(D kT): 0.926
Fermi level above band edge: 0.0109 eV
EOT of quantum capacitance: 0.085 nm
Total EOT incl. channel, with gap: 2.230 nm
Total EOT incl. channel, no gap: 1.060 nm
Total C ratio at equal n: 0.475
Gate voltage from band edge, with gap: 1.006 V
n at that voltage, no gap: 2.12e+13 cm^-2
n ratio with/without gap: 0.472
Penalty, edges rounded by 0.025 nm: 0.94 nm
Penalty, edges rounded by 0.05 nm: 0.72 nm
Penalty, gap 0.2 nm, permittivity 1.0: 0.78 nm
Penalty, gap 0.4 nm, permittivity 1.0: 1.56 nm
Penalty, gap 0.3 nm, permittivity 1.5: 0.78 nm
Penalty, gap 0.3 nm, permittivity 2.0: 0.59 nm
Barriers (rough): gap 4.0 eV, HfO2 2.0 eV
HfO2 tunnel mass (rough): 0.2 m
Attempt rate (assumed): 1e+15 s^-1
WKB exponent, gap: 5.9
WKB exponent, HfO2 behind gap: 20.7
WKB exponent, HfO2 without gap: 24.7
Leakage with gap, order of size: 4e-03 A/cm2
Leakage without gap, order of size: 3e-02 A/cm2
\end{verbatim}
